\section*{Hopping, exchange and doping from a $d$-wave node}

\textbf{Lecturer.} Here are three spectroscopic results for a doped Mott insulator, made for this exercise and rounded. The lattice is square, with a spacing $a=4.0$~\AA{} taken as free of error, and wave vectors are in units of $1/a$. The excitation energy vanishes at the node $(k_0,k_0)$. It rises with slope $\hbar v_F$ along the zone diagonal and $\hbar v_\Delta$ across it:
\begin{equation}
\begin{aligned}
\hbar v_F&=(1.71\pm 0.03)\ \text{eV\,\AA},\\
\hbar v_\Delta&=(0.34\pm 0.01)\ \text{eV\,\AA},\\
k_0/\pi&=0.470\pm 0.002.
\end{aligned}
\end{equation}
The errors are independent standard deviations. Find the hopping $t$, the exchange $J$ and the hole density $\delta$.

\textbf{Student.} Those letters mean nothing until you fix a model.

\textbf{Lecturer.} Take the nearest-neighbour $t$--$J$ model at zero temperature, with $t,J>0$ and $1-\delta$ electrons per site. Our premise is the Gutzwiller approximation: the energy of a state with double occupancy projected out is replaced by the expectation value, in the unprojected state, of
\begin{equation}
\begin{gathered}
H=-g_t t\sum_{\langle ij\rangle\sigma}\bigl(c^\dagger_{i\sigma}c_{j\sigma}+\text{h.c.}\bigr)+g_sJ\sum_{\langle ij\rangle}\mathbf S_i\cdot\mathbf S_j,\\
g_t=\frac{2\delta}{1+\delta},\qquad g_s=\frac{4}{(1+\delta)^2}.
\end{gathered}
\end{equation}
Each bond counts once. The unprojected state is $\prod_k[\cos(\theta_k/2)+\sin(\theta_k/2)\,c^\dagger_{k\uparrow}c^\dagger_{-k\downarrow}]|0\rangle$, where $\cos\theta_k$ has the symmetry of the lattice and $\sin\theta_k$ has $d_{x^2-y^2}$ symmetry. Write $\gamma=\cos k_x+\cos k_y$, $\eta=\cos k_x-\cos k_y$, and $\langle\cdots\rangle_k$ for the zone average. Then $\delta=\langle\cos\theta_k\rangle_k$, and on an $x$ bond
\begin{equation}
\begin{aligned}
\chi&=\sum_\sigma\langle c^\dagger_{i\sigma}c_{j\sigma}\rangle=-\tfrac12\langle\gamma\cos\theta_k\rangle_k,\\
\Delta&=\langle c_{j\downarrow}c_{i\uparrow}-c_{j\uparrow}c_{i\downarrow}\rangle=\tfrac12\langle\eta\sin\theta_k\rangle_k .
\end{aligned}
\label{eq:fields}
\end{equation}
On a $y$ bond $\Delta$ changes sign. Wick's theorem gives $\langle\mathbf S_i\cdot\mathbf S_j\rangle=-\tfrac38(\chi^2+\Delta^2)$, so the energy per site is
\begin{equation}
\varepsilon=-4g_tt\chi-\tfrac34g_sJ(\chi^2+\Delta^2).
\end{equation}

\textbf{Student.} When you vary $\theta_k$ you change $\delta$, and with it both $g$ factors.

\textbf{Lecturer.} I hold $\delta$ fixed with a multiplier $\mu$. Stationarity of $\varepsilon+\mu\delta$ at fixed $g_t,g_s$ gives $\xi_k\sin\theta_k=B\eta\cos\theta_k$, solved by $\cos\theta_k=\xi_k/E_k$ and $\sin\theta_k=B\eta/E_k$, where
\begin{equation}
\begin{gathered}
\xi_k=-A\gamma-\mu,\qquad E_k=\sqrt{\xi_k^2+B^2\eta^2},\\
A=2g_tt+\tfrac34g_sJ\chi,\qquad B=\tfrac34g_sJ\Delta .
\end{gathered}
\label{eq:AB}
\end{equation}
Our second premise is that $E_k$ is the measured excitation energy.

\textbf{Student.} Why not measure the undoped system and have one unknown fewer?

\textbf{Lecturer.} Because $t$ drops out. At $\delta=0$ we have $g_t=0$, $g_s=4$ and $\mu=0$. The shift $k_y\to k_y+\pi$ exchanges $\gamma$ and $\eta$, so the equations have a solution $\chi=\Delta=\chi_0$, with
\begin{equation}
\begin{gathered}
E_k=3\sqrt2\,J\chi_0\sqrt{\cos^2k_x+\cos^2k_y},\\
\chi_0=\frac{\sqrt2}{4}\Bigl\langle\sqrt{\cos^2k_x+\cos^2k_y}\Bigr\rangle_k=0.339.
\end{gathered}
\end{equation}
The renormalised bond correlation is $-\tfrac38g_s(\chi^2+\Delta^2)=-0.344$, and $v_F=v_\Delta$ whatever $J/t$ is.

Nor does this spectrum identify pairing. In the basis $(c_{i\uparrow},c^\dagger_{i\downarrow})$ the $x$ and $y$ bond matrices are proportional to $(\tau_3\pm\tau_1)/\sqrt2$, with Pauli matrices $\tau$. They anticommute, so their product around a plaquette is $-1$, as for pure hopping with flux $\pi$. The two states are therefore related by local SU(2) rotations of this basis, which leave the spin operators unchanged.

\textbf{Student.} Then I must guess $t$, $J$ and $\delta$, iterate to self-consistency, and guess again.

\textbf{Lecturer.} The inverse problem needs no iteration. At the node $\xi_k=0$, so $\mu=-Am$ with $m=2\cos k_0$. Differentiating $\xi_k$ along the diagonal and $B\eta$ across it gives
\begin{equation}
\hbar v_F=\sqrt2\,aA\sin k_0,\qquad \hbar v_\Delta=\sqrt2\,aB\sin k_0,\qquad r\equiv\frac{v_F}{v_\Delta}=\frac AB .
\end{equation}
Put $w=\gamma-m$ and $e=E_k/B=\sqrt{r^2w^2+\eta^2}$. The averages become
\begin{equation}
\delta=-\Bigl\langle\frac{rw}{e}\Bigr\rangle_k,\qquad
\chi=\frac12\Bigl\langle\frac{\gamma\,rw}{e}\Bigr\rangle_k,\qquad
\Delta=\frac12\Bigl\langle\frac{\eta^2}{e}\Bigr\rangle_k .
\label{eq:averages}
\end{equation}
The measured $r$ and $m$ fix all three. Now solve \eqref{eq:AB} for the couplings:
\begin{equation}
J=\frac{B(1+\delta)^2}{3\Delta},\qquad
\frac Jt=\frac{4\delta(1+\delta)}{3(r\Delta-\chi)} .
\label{eq:inverse}
\end{equation}
Every step is explicit, so within this family of states the parameters are unique. They are admissible if $\delta>0$ and $r\Delta>\chi$.

\textbf{Student.} The data give $r=5.03$, $m=0.188$, $A=304$~meV and $B=60.4$~meV. Numerical integration yields $\delta=0.139$, $\chi=0.387$ and $\Delta=0.218$. Both conditions hold, and
\begin{equation}
J=120\ \text{meV},\qquad t=401\ \text{meV},\qquad J/t=0.299.
\end{equation}
But if projection narrows the band by $g_t$, I should get $t$ from $A=2g_tt$. That gives $621$~meV.

\textbf{Lecturer.} You have dropped the exchange term in $A$. It supplies the fraction $\chi/(r\Delta)=0.35$ of $v_F$, and it keeps $v_F$ finite as $g_t\to0$.

\textbf{Student.} I still distrust three figures. The errors pass through three integrals before they reach $J/t$.

\textbf{Lecturer.} Then carry them through, to first order. The data enter as
\begin{equation}
\frac{dr}{r}=\frac{dv_F}{v_F}-\frac{dv_\Delta}{v_\Delta},\qquad
dm=-2\sin k_0\,dk_0,\qquad
\frac{dB}{B}=\frac{dv_\Delta}{v_\Delta}-\cot k_0\,dk_0 .
\end{equation}
The integrands in \eqref{eq:averages} change by
\begin{equation}
d\Bigl(\frac{rw}{e}\Bigr)=\frac{\eta^2}{e^3}(w\,dr-r\,dm),\qquad
d\Bigl(\frac{\eta^2}{e}\Bigr)=-rw\,\frac{\eta^2}{e^3}(w\,dr-r\,dm).
\end{equation}
Define $K_n=\langle w^n\eta^2/e^3\rangle_k$. The strongest singularity, in $K_0$, goes as the inverse distance from a node and is integrable in two dimensions. With $\gamma=w+m$,
\begin{equation}
\begin{aligned}
d\delta&=-K_1\,dr+rK_0\,dm,\\
d\Delta&=\tfrac12\bigl(-rK_2\,dr+r^2K_1\,dm\bigr),\\
d\chi&=-\frac{d\Delta}{r}-\frac m2\,d\delta .
\end{aligned}
\label{eq:diffs}
\end{equation}
Here $K_0=0.142$, $K_1=-0.0064$ and $K_2=0.0068$. Finally, \eqref{eq:inverse} gives
\begin{equation}
\begin{aligned}
d\ln J&=\frac{dB}{B}+\frac{2\,d\delta}{1+\delta}-\frac{d\Delta}{\Delta},\\
d\ln\frac Jt&=\frac{1+2\delta}{\delta(1+\delta)}\,d\delta-\frac{\Delta\,dr+r\,d\Delta-d\chi}{r\Delta-\chi},
\end{aligned}
\label{eq:logs}
\end{equation}
and $d\ln t=d\ln J-d\ln(J/t)$. Raise each datum in turn by one standard deviation. The table lists the resulting shifts in per cent; since the data are independent, the total is their sum in quadrature.

\begin{center}
\begin{tabular}{lrrrr}
\hline
 & from $v_F$ & from $v_\Delta$ & from $k_0$ & total\\
\hline
$\delta$ & $0.4$ & $-0.7$ & $-6.4$ & $6.5$\\
$J$ & $0.8$ & $1.6$ & $-2.1$ & $2.8$\\
$t$ & $1.9$ & $-0.3$ & $5.7$ & $6.1$\\
$J/t$ & $-1.2$ & $1.9$ & $-7.8$ & $8.2$\\
\hline
\end{tabular}
\end{center}

The result is
\begin{equation}
\begin{gathered}
\delta=0.139\pm 0.009,\qquad J/t=0.30\pm 0.02,\\
J=(120\pm 3)\ \text{meV},\qquad t=(0.40\pm 0.02)\ \text{eV}.
\end{gathered}
\end{equation}

\textbf{Student.} That looks wrong. The node position is my best datum, good to $0.4$ per cent, yet it supplies $92$ per cent of the variance of $J/t$. And the error of $J/t$ exceeds those of $J$ and $t$ added in quadrature.

\textbf{Lecturer.} At $k_0=\pi/2$ the shift $k\to k+(\pi,\pi)$ reverses $w$ and leaves $e$ unchanged, so $\delta=0$. The doping is thus read from the small distance $\pi/2-k_0$, which you know to $6.7$ per cent, and $\delta$ is a factor in $J/t$. As for your second complaint, an error in $k_0$ moves $J$ and $t$ in opposite directions. Their errors are anticorrelated and reinforce each other in the quotient.

\textbf{Student.} One more objection. $\Delta$ is smaller here than at half filling. Is the insulator then the better superconductor?

\textbf{Lecturer.} The pair amplitude transfers electrons, as hopping does, and in this approximation it carries the same factor: the order parameter is $g_t\Delta$, here $0.053$. It vanishes at $\delta=0$. The Cauchy--Schwarz inequality applied to \eqref{eq:fields}, with $\langle\eta^2\rangle_k=1$ and $\langle\cos^2\theta_k\rangle_k\ge\delta^2$, gives $\Delta\le\tfrac12\sqrt{1-\delta^2}$, so it also vanishes as $\delta\to1$. In between it rises and falls, forming a dome.

\textbf{Student.} And one sample cannot tell me which side I am on.

\textbf{Lecturer.} Within the model it can. Doping at fixed couplings means $d\ln(J/t)=0$ in \eqref{eq:logs}, which ties $dr$ to $dm$. Then \eqref{eq:diffs} gives, at the inferred parameters,
\begin{equation}
\frac{d\Delta}{d\delta}=-0.88,\qquad
\frac{d\ln(g_t\Delta)}{d\delta}=\frac{1}{\delta(1+\delta)}+\frac1\Delta\frac{d\Delta}{d\delta}=2.2.
\end{equation}
Adding holes lowers $\Delta$ and raises $g_t\Delta$: the sample lies on the rising side of the dome.